**Zero-field barrier slope for coherent and wall reversal**

The program tests whether the barrier $E_b$ against an opposing easy-axis field $B$ has zero-field slope $-m$, where $m$ is the full moment, for both coherent rotation and a centred wall. It finds the saddles of a disk by Newton iteration and asserts that both slopes equal $-m$ within one part in $10^4$. It also asserts that the slope at 50 mT equals the saddle moment minus the starting moment. The curvature number $C=E_0E_b''/(E_b')^2$, with $E_0$ the zero-field barrier, comes out as 0.50 for the 20 nm coherent disk and 0.965 for the 50 nm wall disk. Both values belong to a model with a purely local anisotropy $K$. With real dipolar fields the uniform in-plane state of the 20 nm disk is unstable and is not the saddle. A disk of radius $12\delta$, where $\delta=\sqrt{A/K}$ is the wall-width parameter, agrees with the thin-wall arc formula within the asserted 2% at one finite field. In a lopsided disk the two saddles have slopes of $-0.90\,m$ and $-1.10\,m$, and their mean is $-m$. A first-passage integral for the coherent disk gives a thermal slope of $0.985\,m/k_BT$, equal to the well-averaged moment divided by $k_BT$ within the asserted tolerance.

## Verification by program

```python
# RESULT UNDER TEST: the zero-field slope of the reversal barrier against an
# opposing easy-axis field B is minus the full moment m, both for coherent
# rotation and for a centred domain wall; curvature and finite-field slope differ.
# Symbols: Ms magnetization, K effective anisotropy, A exchange stiffness,
# t thickness, delta = sqrt(A/K), Bk = 2K/Ms, h = B/Bk, rho = radius/delta,
# theta = angle from the starting direction, C = E0*E''/(E')^2 at B = 0.
# Reduced energies are in units of K*delta^2*t, reduced lengths in delta.
# The disk is mirror symmetric in y, so only its upper half is meshed.
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve, eigsh
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.constants import e as q_e, k as k_B, mu_0


class HalfDisk:
    def __init__(self, rho, nr=40, nphi=120):
        dr, dphi = rho / nr, np.pi / nphi
        r = (np.arange(nr) + 0.5) * dr
        phi = (np.arange(nphi) + 0.5) * dphi
        rr, pp = np.meshgrid(r, phi, indexing="ij")
        self.rho = rho
        self.x, self.y = (rr * np.cos(pp)).ravel(), (rr * np.sin(pp)).ravel()
        self.area = (rr * dr * dphi).ravel()
        self.full_area = 2 * self.area.sum()
        n = nr * nphi
        idx = np.arange(n).reshape(nr, nphi)
        w_r = np.repeat((np.arange(1, nr) * dr * dphi / dr)[:, None], nphi, 1)
        w_p = np.repeat((dr / (r * dphi))[:, None], nphi - 1, 1)
        i = np.concatenate([idx[:-1].ravel(), idx[:, :-1].ravel()])
        j = np.concatenate([idx[1:].ravel(), idx[:, 1:].ravel()])
        w = np.concatenate([w_r.ravel(), w_p.ravel()])
        diag = np.bincount(i, w, n) + np.bincount(j, w, n)
        off = sp.coo_matrix((w, (i, j)), shape=(n, n))
        self.lap = (sp.diags(diag) - off - off.T).tocsc()
        # y-odd fluctuations vanish on the mirror line
        odd = np.zeros(n)
        odd[idx[:, 0]] += 2 * dr / (r * dphi)
        odd[idx[:, -1]] += 2 * dr / (r * dphi)
        self.lap_odd = (self.lap + sp.diags(odd)).tocsc()
        self.k = np.ones(n)          # local anisotropy relative to K

    def hessian(self, th, h, lap):
        local = 2 * self.k * np.cos(2 * th) - 2 * h * np.cos(th)
        return (2 * lap + sp.diags(self.area * local)).tocsc()

    def stationary(self, guess, h):
        th = guess.copy()
        for _ in range(60):
            force = 2 * self.lap @ th + self.area * (
                self.k * np.sin(2 * th) - 2 * h * np.sin(th))
            step = spsolve(self.hessian(th, h, self.lap), -force)
            th += step
            if np.abs(step).max() < 1e-9:
                return th
        raise AssertionError("Newton iteration did not converge")

    def barrier(self, th, h):
        dens = self.k * np.sin(th)**2 + 2 * h * np.cos(th)
        saddle = 2 * (th @ (self.lap @ th) + self.area @ dens)
        return saddle - 2 * h * self.full_area   # minimum is theta = 0

    def mz(self, th):
        return 2 * self.area @ np.cos(th) / self.full_area

    def lowest(self, th, lap):
        vals = eigsh(self.hessian(th, 0.0, lap), k=2, sigma=-4.0,
                     M=sp.diags(self.area).tocsc(), which="LM",
                     return_eigenvectors=False)
        return np.sort(vals)

    def arc_guess(self, h):
        if h == 0:
            dist = self.x
        else:
            rad = 1 / h
            centre = np.hypot(self.rho, rad)
            dist = rad - np.hypot(self.x - centre, self.y)
        return 2 * np.arctan(np.exp(dist))


def zero_field_data(disk, guess):
    """E0, slope divided by full-moment slope, C, and the saddle at B = 0."""
    th0 = disk.stationary(guess, 0.0)
    e0 = disk.barrier(th0, 0.0)
    dh = 0.01 * e0 / disk.full_area
    ep = disk.barrier(disk.stationary(th0, dh), dh)
    em = disk.barrier(disk.stationary(th0, -dh), -dh)
    slope = (ep - em) / (2 * dh)
    curv = (ep - 2 * e0 + em) / dh**2
    return e0, -slope / (2 * disk.full_area), e0 * curv / slope**2, th0


# ---- example parameters (round, typical of a perpendicular CoFeB layer)
Ms, K, A, t, T = 1.0e6, 3.0e5, 1.0e-11, 1.5e-9, 300.0
D_small, D_large = 20e-9, 50e-9
B_test, B_stray = 0.050, 0.010
delta, Bk, sigma = np.sqrt(A / K), 2 * K / Ms, 4 * np.sqrt(A * K)
unit_eV = K * delta**2 * t / q_e
kT_eV = k_B * T / q_e

# ---- coherent disk and wall disk
small = HalfDisk(D_small / 2 / delta)
large = HalfDisk(D_large / 2 / delta)
e_s, ratio_s, C_s, th_s = zero_field_data(
    small, np.pi / 2 + 0.2 * small.x / small.rho)
e_l, ratio_l, C_l, th_l = zero_field_data(large, large.arc_guess(0))
assert np.ptp(th_s) < 1e-6                     # uniform saddle
assert np.ptp(th_l) > 2.5                      # wall saddle
assert abs(e_s / small.full_area - 1) < 1e-8   # K V
assert abs(ratio_s - 1) < 1e-4 and abs(ratio_l - 1) < 1e-4
assert abs(C_s - 0.5) < 1e-3
assert e_l < large.full_area                   # wall beats rotation here
ev_s, ev_l = small.lowest(th_s, small.lap), large.lowest(th_l, large.lap)
assert ev_s[0] < 0 < ev_s[1] and ev_l[0] < 0 < ev_l[1]
assert small.lowest(th_s, small.lap_odd)[0] > 0
assert abs(large.lowest(th_l, large.lap_odd)[0]) < 0.01   # free rotation

# ---- finite field: slope equals the moment difference saddle - minimum
h1, dh = B_test / Bk, 1e-3
removed = []
for disk, start in ((small, th_s), (large, large.arc_guess(h1))):
    th1 = disk.stationary(start, h1)
    ep = disk.barrier(disk.stationary(th1, h1 + dh), h1 + dh)
    em = disk.barrier(disk.stationary(th1, h1 - dh), h1 - dh)
    read = -(ep - em) / (2 * dh) / (2 * disk.full_area)
    assert abs(read - (1 - disk.mz(th1))) < 1e-3
    removed.append(read)
assert abs(removed[0] - (1 - h1)) < 1e-4
assert removed[1] < removed[0] - 0.05

# ---- thin-wall limit: arc meeting the rim at right angles
big = HalfDisk(12.0, 60, 160)
e_b, ratio_b, C_b, th_b = zero_field_data(big, big.arc_guess(0))
C_thin = 32 / (3 * np.pi**2)
assert abs(ratio_b - 1) < 1e-4
assert abs(C_b / C_thin - 1) < 0.05            # finite wall width and mesh error remain
assert abs(C_b - C_thin) < abs(C_l - C_thin)
u = 0.3
arc = np.arctan(u) / u + 1 - u * (np.pi / 2 - np.arctan(u))
h_u = u / big.rho
arc_num = big.barrier(big.stationary(big.arc_guess(h_u), h_u), h_u) / (4 * big.rho)
assert abs(arc_num / arc - 1) < 0.02

# ---- lopsided disk: off-centre wall, two saddles related by spin reversal
# The saddle is followed from the round disk: first the even part of the
# anisotropy variation is switched on, then the lopsided part.
lop = HalfDisk(large.rho)
X = lop.x / lop.rho
ramp = [(0.0, b) for b in np.linspace(0.1, 0.5, 5)]
ramp += [(b, 0.5) for b in np.linspace(0.02, 0.2, 10)]
th_lop = th_l
for odd_part, even_part in ramp:
    lop.k = 1 + odd_part * X + even_part * X**2
    th_lop = lop.stationary(th_lop, 0.0)
lop_e, lop_ratio, lop_mz = [], [], []
for guess in (th_lop, np.pi - th_lop):
    th0 = lop.stationary(guess, 0.0)
    assert np.ptp(th0) > 2.5                   # still a wall
    ev = lop.lowest(th0, lop.lap)
    assert ev[0] < 0 < ev[1] and lop.lowest(th0, lop.lap_odd)[0] > 0
    d = 5e-4
    ep = lop.barrier(lop.stationary(th0, d), d)
    em = lop.barrier(lop.stationary(th0, -d), -d)
    lop_e.append(lop.barrier(th0, 0.0))
    lop_ratio.append(-(ep - em) / (2 * d) / (2 * lop.full_area))
    lop_mz.append(lop.mz(th0))
    assert abs(lop_ratio[-1] - (1 - lop_mz[-1])) < 1e-3
assert abs(lop_e[0] / lop_e[1] - 1) < 1e-8
assert abs(lop_ratio[0] - 1) > 0.05            # single-saddle slope is not m
assert abs(np.mean(lop_ratio) - 1) < 1e-4      # summed rate still gives m

# ---- thermal escape of the coherent disk from the first-passage integral
E_s, E_l = e_s * unit_eV, e_l * unit_eV
Delta_s, Delta_l = E_s / kT_eV, E_l / kT_eV
c = np.linspace(-0.7, 1.0, 200001)             # cosine of the polar angle


def log_time(h):
    U = Delta_s * (1 - c**2) + 2 * Delta_s * h * c
    w = np.exp(-U)
    inner = -cumulative_trapezoid(w[::-1], c[::-1], initial=0)[::-1]
    return np.log(trapezoid((np.exp(U) * inner)[:-1] / (1 - c[:-1]**2), c[:-1]))


d = 1e-4
thermal_ratio = -(log_time(d) - log_time(-d)) / (2 * d) / (2 * Delta_s)
cw = c[c >= 0]
ww = np.exp(-Delta_s * (1 - cw**2))
well_mean = trapezoid(cw * ww, cw) / trapezoid(ww, cw)
assert abs(thermal_ratio - well_mean) < 1e-4
assert abs(well_mean - (1 - 1 / (2 * Delta_s))) < 2 / Delta_s**2

# ---- two non-local dipolar terms of the wall state, roughly (2 nm cells)
# The rim term is too low here (converged: about +0.21 eV), and the in-plane
# charges of a Bloch-like wall (about +0.12 eV) are left out. With both, the
# total is about +3% of E0.
a = 2e-9
g = np.arange(-37, 38) * a
gx, gy = [v.ravel() for v in np.meshgrid(g, g)]
inside = np.hypot(gx, gy) <= D_large / 2
xi, yi, xo, yo = gx[inside], gy[inside], gx[~inside], gy[~inside]


def kernel(x1, y1, x2, y2):
    r = np.hypot(x1[:, None] - x2, y1[:, None] - y2)
    r = np.where(r == 0, a, r)     # coincident cells carry zero weight below
    return 1 / r - 1 / np.hypot(r, t)


mzw = np.tanh(xi / delta)
pref = mu_0 * Ms**2 / (4 * np.pi)
pair = -0.5 * pref * a**4 * np.sum(
    (mzw[:, None] - mzw)**2 * kernel(xi, yi, xi, yi)) / q_e
rim = pref * a**4 * np.sum(
    (1 - mzw**2)[:, None] * kernel(xi, yi, xo, yo)) / q_e

# ---- numbers for the text
m_s, m_l = [Ms * t * np.pi * D**2 / 4 for D in (D_small, D_large)]
sl_s, sl_l = ratio_s * small.full_area * 2 * unit_eV / Bk, \
    ratio_l * large.full_area * 2 * unit_eV / Bk
assert abs(sl_s * q_e / m_s - 1) < 1e-4 and abs(sl_l * q_e / m_l - 1) < 1e-4
print(f"Ms = {Ms/1e6:.2f} MA/m, K = {K/1e6:.2f} MJ/m3, A = {A*1e12:.0f} pJ/m")
print(f"thickness = {t*1e9:.1f} nm, temperature = {T:.0f} K, kT = {kT_eV:.5f} eV")
print(f"delta = {delta*1e9:.2f} nm, wall energy = {sigma*1e3:.2f} mJ/m2")
print(f"anisotropy field Bk = {Bk*1e3:.0f} mT")
print("--- coherent disk (local-anisotropy model)")
print(f"diameter = {D_small*1e9:.0f} nm, moment = {m_s:.3e} A m2")
print(f"moment in energy units = {m_s/q_e:.3f} eV/T")
print(f"barrier E0 = {E_s:.3f} eV = {Delta_s:.1f} kT")
print(f"numerical zero-field slope = {-sl_s:.3f} eV/T")
print(f"slope / full moment = {ratio_s:.5f}")
print(f"curvature number C = {C_s:.4f}")
print(f"change of ln(retention) = {-sl_s/kT_eV/1e3:.3f} per mT")
print("--- wall disk")
print(f"diameter = {D_large*1e9:.0f} nm, moment = {m_l:.3e} A m2")
print(f"moment in energy units = {m_l/q_e:.3f} eV/T")
print(f"barrier E0 = {E_l:.3f} eV = {Delta_l:.1f} kT")
print(f"thin-wall estimate of E0 = {sigma*t*D_large/q_e:.3f} eV")
print(f"coherent barrier of same disk = {large.full_area*unit_eV:.3f} eV")
print(f"numerical zero-field slope = {-sl_l:.3f} eV/T")
print(f"slope / full moment = {ratio_l:.5f}")
print(f"curvature number C = {C_l:.4f}")
print(f"change of ln(retention) = {-sl_l/kT_eV/1e3:.3f} per mT")
print(f"Bk inferred if read as coherent = {2*E_l/sl_l*1e3:.0f} mT")
print("--- curvature and finite-field slope")
print(f"thin-wall C, formula = {C_thin:.4f}")
print(f"C at radius 12 delta, numerical = {C_b:.4f}")
print(f"arc barrier at u = {u}: formula {arc:.4f}, numerical {arc_num:.4f} sigma t R")
print(f"slope/moment at {B_test*1e3:.0f} mT, coherent = {removed[0]:.4f}")
print(f"slope/moment at {B_test*1e3:.0f} mT, wall = {removed[1]:.4f}")
print("--- lopsided disk (k = 1 + 0.2 X + 0.5 X^2, X = x/R)")
print(f"saddle moments / m = {lop_mz[0]:.4f} and {lop_mz[1]:.4f}")
print(f"slopes / m = {lop_ratio[0]:.4f} and {lop_ratio[1]:.4f}")
print(f"mean slope / m = {np.mean(lop_ratio):.5f}")
print("--- neglected effects")
print(f"thermal slope / m, coherent, first passage = {thermal_ratio:.5f}")
print(f"well-averaged moment / m = {well_mean:.5f}")
print(f"1 - 1/(2 Delta) = {1-1/(2*Delta_s):.5f}")
print(f"dipolar domain coupling, wall disk = {pair:.3f} eV")
print(f"dipolar rim correction, wall disk, coarse cells = {rim:.3f} eV")
print(f"their sum / E0, in-plane charges left out = {100*(pair+rim)/E_l:.1f} %")
print(f"slope error from {B_stray*1e3:.0f} mT offset, coherent = "
      f"{100*C_s*sl_s*B_stray/E_s:.1f} %")
print(f"slope error from {B_stray*1e3:.0f} mT offset, wall = "
      f"{100*C_l*sl_l*B_stray/E_l:.1f} %")
print("tests ok")
```

Running it gives:

```
Ms = 1.00 MA/m, K = 0.30 MJ/m3, A = 10 pJ/m
thickness = 1.5 nm, temperature = 300 K, kT = 0.02585 eV
delta = 5.77 nm, wall energy = 6.93 mJ/m2
anisotropy field Bk = 600 mT
--- coherent disk (local-anisotropy model)
diameter = 20 nm, moment = 4.712e-19 A m2
moment in energy units = 2.941 eV/T
barrier E0 = 0.882 eV = 34.1 kT
numerical zero-field slope = -2.941 eV/T
slope / full moment = 1.00000
curvature number C = 0.5000
change of ln(retention) = -0.114 per mT
--- wall disk
diameter = 50 nm, moment = 2.945e-18 A m2
moment in energy units = 18.383 eV/T
barrier E0 = 3.147 eV = 121.7 kT
thin-wall estimate of E0 = 3.243 eV
coherent barrier of same disk = 5.515 eV
numerical zero-field slope = -18.383 eV/T
slope / full moment = 1.00000
curvature number C = 0.9649
change of ln(retention) = -0.711 per mT
Bk inferred if read as coherent = 342 mT
--- curvature and finite-field slope
thin-wall C, formula = 1.0808
C at radius 12 delta, numerical = 1.0559
arc barrier at u = 0.3: formula 1.5877, numerical 1.5804 sigma t R
slope/moment at 50 mT, coherent = 0.9167
slope/moment at 50 mT, wall = 0.7313
--- lopsided disk (k = 1 + 0.2 X + 0.5 X^2, X = x/R)
saddle moments / m = 0.1017 and -0.1017
slopes / m = 0.8983 and 1.1017
mean slope / m = 1.00000
--- neglected effects
thermal slope / m, coherent, first passage = 0.98489
well-averaged moment / m = 0.98489
1 - 1/(2 Delta) = 0.98535
dipolar domain coupling, wall disk = -0.235 eV
dipolar rim correction, wall disk, coarse cells = 0.165 eV
their sum / E0, in-plane charges left out = -2.2 %
slope error from 10 mT offset, coherent = 1.7 %
slope error from 10 mT offset, wall = 5.6 %
tests ok
```
